\section*{Radial Moments of Nodeless Dirac–Coulomb States, part 1}

(Sections cited here and not found follow in the second part.)

\section{The states and their radial functions}

\subsection{What goes wrong without the relativistic moments}

Consider one electron bound to a point nucleus of charge $Z=80$. The nonrelativistic ground state gives $\langle r^{-2}\rangle=12800$ bohr$^{-2}$. The Dirac equation gives $25273$ bohr$^{-2}$, almost twice as much. At so large a charge, the nonrelativistic ground-state density misses this moment by about a factor of two. For small $Z/c$ the relative difference is only of order $(Z/c)^2$.

The cure is a short formula, but it has two traps of its own. It holds for a particular family of states, and for the $2p_{1/2}$ state at $Z=80$ it returns a mean radius more than three times too small. It also contains a Gamma function, which can deliver a finite number when the mean is infinite. For the ground state at $Z=119$ it returns a negative value of $\langle r^{-2}\rangle$, although $r^{-2}$ is positive everywhere.

The formula is
\begin{equation}
\langle r^k\rangle=\frac{\Gamma(2\gamma+1+k)}{\Gamma(2\gamma+1)}
\left(\frac{|\kappa|}{2Z}\right)^k,\qquad k>-(2\gamma+1),
\label{eq:result}
\end{equation}
with $\gamma=\sqrt{\kappa^2-(Z/c)^2}$. Here $\kappa$ is the Dirac angular quantum number, and $k$ is any real number obeying the inequality. If $k\le-(2\gamma+1)$, the mean is $+\infty$. The states are those in which neither the large nor the small radial function has a zero at $r>0$. This is what ``nodeless'' means below.

\subsection{Model and radial equations}

The nucleus is a fixed point charge, and radiative corrections are left out. In Hartree atomic units the electron has unit mass and charge, $\hbar=1$, and the speed of light is $c=1/\alpha=137.036$. The Hamiltonian is
\begin{equation}
H=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2-\frac Zr ,
\end{equation}
so the energy $E$ includes the rest energy $c^2$. Write the four-component function as
\begin{equation}
\psi=\frac1r\begin{pmatrix}P(r)\,\Omega_\kappa\\ iQ(r)\,\Omega_{-\kappa}\end{pmatrix}.
\label{eq:spinor}
\end{equation}
The $\Omega_\kappa$ are normalized two-component angular functions with definite $j$ and $l$, and with a common projection of the angular momentum. Their label is $\kappa=-(l+1)$ for $j=l+\frac12$ and $\kappa=l$ for $j=l-\frac12$.

Two properties of these functions are needed. Since $\mathbf J=\mathbf L+\boldsymbol\sigma/2$, we have $\boldsymbol\sigma\cdot\mathbf L=\mathbf J^2-\mathbf L^2-\frac34$. Its eigenvalue is $l$ for $j=l+\frac12$ and $-(l+1)$ for $j=l-\frac12$. Both cases are contained in
\begin{equation}
\boldsymbol\sigma\cdot\mathbf L\,\Omega_\kappa=-(\kappa+1)\Omega_\kappa .
\end{equation}
Next, $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$ is a scalar under rotations, changes the parity, and has $\sigma_r^2=1$. It therefore turns $\Omega_\kappa$ into $\Omega_{-\kappa}$ up to a phase, which we fix by the convention $\sigma_r\Omega_\kappa=-\Omega_{-\kappa}$.

The product rule $(\boldsymbol\sigma\cdot\mathbf a)(\boldsymbol\sigma\cdot\mathbf b)=\mathbf a\cdot\mathbf b+i\boldsymbol\sigma\cdot(\mathbf a\times\mathbf b)$ gives
\begin{equation}
\sigma_r\,\boldsymbol\sigma\cdot\mathbf p=-i\partial_r+\frac ir\,\boldsymbol\sigma\cdot\mathbf L,
\qquad
\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r\left(\partial_r-\frac{\boldsymbol\sigma\cdot\mathbf L}{r}\right).
\end{equation}
The second form follows on multiplying the first by $\sigma_r$. Acting on the upper component,
\begin{align}
\boldsymbol\sigma\cdot\mathbf p\,\frac Pr\Omega_\kappa
&=-i\sigma_r\left(\frac{P'}r-\frac P{r^2}+\frac{(\kappa+1)P}{r^2}\right)\Omega_\kappa\nonumber\\
&=\frac ir\left(P'+\frac{\kappa P}r\right)\Omega_{-\kappa}.
\end{align}
For the lower component replace $\kappa$ by $-\kappa$ and $P$ by $iQ$:
\begin{equation}
\boldsymbol\sigma\cdot\mathbf p\,\frac{iQ}r\Omega_{-\kappa}
=-\frac1r\left(Q'-\frac{\kappa Q}r\right)\Omega_\kappa .
\end{equation}

The lower row of $H\psi=E\psi$ now reads $c(P'+\kappa P/r)=(E+c^2+Z/r)Q$ after division by $i$. The upper row reads $-c(Q'-\kappa Q/r)=(E-c^2+Z/r)P$. Thus
\begin{align}
P'&=-\frac{\kappa}{r}P+\frac1c\left(E+c^2+\frac Zr\right)Q,\label{eq:P}\\
Q'&=\frac{\kappa}{r}Q-\frac1c\left(E-c^2+\frac Zr\right)P.\label{eq:Q}
\end{align}

Both functions can be taken real. The factor $1/r$ in \eqref{eq:spinor} cancels the $r^2$ of the volume element, and the angular functions are normalized. Hence
\begin{equation}
\int_0^\infty(P^2+Q^2)\,dr=1,\qquad
\langle r^k\rangle=\int_0^\infty r^k(P^2+Q^2)\,dr .
\label{eq:mean}
\end{equation}
The small component belongs in the density with the same weight as the large one.

\subsection{Behaviour at the nucleus and far away}

Let $\zeta=Z/c$. Near $r=0$ the terms with $1/r$ dominate. Trying $P\simeq a r^s$ and $Q\simeq b r^s$ in \eqref{eq:P} and \eqref{eq:Q} gives
\begin{equation}
(s+\kappa)a=\zeta b,\qquad (s-\kappa)b=-\zeta a .
\label{eq:indicial}
\end{equation}
Multiplying the two equations and dividing by $ab$ yields $s^2-\kappa^2=-\zeta^2$, so $s=\pm\gamma$. We take $0<Z<c$. Then $\zeta<1\le|\kappa|$, and $\gamma$ is real with $0<\gamma<|\kappa|$.

Which sign is allowed? The density of the solution with $s=-\gamma$ behaves as $r^{-2\gamma}$, which cannot be normalized if $\gamma\ge\frac12$. If $\gamma<\frac12$ it can be normalized, and normalization alone no longer decides. We then require a finite mean potential energy. With any admixture of $r^{-\gamma}$, the integrand of $\langle1/r\rangle$ behaves as $r^{-2\gamma-1}$ near the origin, and its integral diverges. The solution $r^{+\gamma}$ gives $r^{2\gamma-1}$, which is integrable for every $\gamma>0$. This requirement is part of the definition of the bound states used here.

A bound state has $-c^2<E<c^2$. At large $r$ the equations become $P'\simeq(E+c^2)Q/c$ and $Q'\simeq(c^2-E)P/c$. Differentiating once more gives $P''\simeq\lambda^2P$, with
\begin{equation}
\lambda=\frac{\sqrt{c^4-E^2}}c>0 .
\end{equation}
Normalization discards the growing exponential. Both functions therefore fall off as $e^{-\lambda r}$, apart from a power of $r$.

\subsection{Which states have no nodes at all}

The signs of $P$ and $Q$ are linked. Multiply \eqref{eq:P} by $r^\kappa$ and bring the term with $\kappa$ to the left:
\begin{equation}
\frac{d}{dr}\left(r^\kappa P\right)=\frac{r^\kappa}{c}\left(E+c^2+\frac Zr\right)Q .
\label{eq:monotone}
\end{equation}
The bracket is positive because $E>-c^2$. Hence $r^\kappa P$ rises where $Q>0$ and falls where $Q<0$. Suppose that neither function has a zero, and choose the overall sign so that $P>0$.

For $\kappa>0$, the product $r^\kappa P$ vanishes as $r^{\kappa+\gamma}$ at the origin and exponentially at infinity. It is positive in between, so it must rise somewhere and fall somewhere. Then $Q$ changes sign, against the assumption. No bound state with $\kappa>0$ is nodeless.

For $\kappa<0$, the product $r^{-|\kappa|}P$ is positive and tends to zero at infinity. If $Q$ has a constant sign, the product must fall everywhere, so $Q<0$. A nodeless state therefore has $P$ and $Q$ of opposite sign at every $r$.

There can be at most one such state for a given $\kappa<0$. To see this, take two solutions $(P_1,Q_1)$ and $(P_2,Q_2)$ with energies $E_1$ and $E_2$. In the derivative of $P_1Q_2-Q_1P_2$ the terms with $\kappa$ are
\begin{equation}
-\frac\kappa rP_1Q_2+\frac\kappa rP_1Q_2-\frac\kappa rQ_1P_2+\frac\kappa rQ_1P_2=0 .
\end{equation}
The remaining terms combine, since $c^2$ and $Z/r$ cancel in the differences, to
\begin{equation}
\frac{d}{dr}(P_1Q_2-Q_1P_2)=\frac{E_1-E_2}{c}\,(P_1P_2+Q_1Q_2).
\label{eq:wronskian}
\end{equation}
The expression $P_1Q_2-Q_1P_2$ vanishes at least as fast as $r^{2\gamma}$ at the origin and exponentially at infinity. Integration gives
\begin{equation}
(E_1-E_2)\int_0^\infty(P_1P_2+Q_1Q_2)\,dr=0 .
\end{equation}
If both states are nodeless, choose $P_1>0$ and $P_2>0$. Then $Q_1<0$ and $Q_2<0$, the integral is positive, and $E_1=E_2$. With equal energies \eqref{eq:wronskian} says that $P_1Q_2-Q_1P_2$ is constant. It vanishes at the origin, so it is zero everywhere. Then $Q_1/P_1=Q_2/P_2$. By \eqref{eq:P} the two functions $P_1$ and $P_2$ also have the same logarithmic derivative, and the states are the same up to a factor.

The $2p_{1/2}$ state, with $\kappa=+1$, shows why both components must be inspected. The numerical solution at $Z=80$ has no node in $P$ and one node in $Q$. The $2s_{1/2}$ state, with $\kappa=-1$, has one node in each.

\subsection{Construction of the nodeless state}

It remains to show that a nodeless state exists for each $\kappa<0$. The simplest functions with the required behaviour at both ends are
\begin{equation}
P=A r^\gamma e^{-\lambda r},\qquad Q=B r^\gamma e^{-\lambda r}.
\label{eq:ansatz}
\end{equation}
Their derivatives are $(\gamma/r-\lambda)P$ and $(\gamma/r-\lambda)Q$. Substitute them in \eqref{eq:P} and \eqref{eq:Q}, and divide by the common factor $r^\gamma e^{-\lambda r}$. An equation of the form $u/r+v=0$ at every $r$ requires $u=0$ and $v=0$. The terms in $1/r$ give
\begin{equation}
(\gamma+\kappa)A=\zeta B,\qquad(\gamma-\kappa)B=-\zeta A,
\label{eq:oneoverr}
\end{equation}
and the constant terms give
\begin{equation}
-\lambda A=\frac{E+c^2}cB,\qquad \lambda B=\frac{E-c^2}cA .
\label{eq:constant}
\end{equation}

The two conditions in \eqref{eq:oneoverr} agree with each other because $\gamma^2-\kappa^2=-\zeta^2$. The first gives $B/A=(\gamma+\kappa)/\zeta$. The first condition in \eqref{eq:constant} demands $B/A<0$, hence $\gamma+\kappa<0$ and $\kappa<0$, as the sign argument requires. Put $K=|\kappa|=-\kappa$. Then
\begin{equation}
\frac BA=-\frac{K-\gamma}{\zeta}.
\label{eq:ratio}
\end{equation}
With this ratio the two conditions in \eqref{eq:constant} become
\begin{equation}
\lambda=\frac{(E+c^2)(K-\gamma)}{c\zeta},\qquad
\lambda=\frac{(c^2-E)\zeta}{c(K-\gamma)} .
\label{eq:twolambda}
\end{equation}
Equate them, multiply by $c\zeta(K-\gamma)$, and use $\zeta^2=(K-\gamma)(K+\gamma)$. One factor $K-\gamma$ cancels:
\begin{align}
(E+c^2)(K-\gamma)&=(c^2-E)(K+\gamma),\nonumber\\
EK-E\gamma+c^2K-c^2\gamma&=c^2K+c^2\gamma-EK-E\gamma,\nonumber\\
2EK&=2c^2\gamma .
\end{align}
The energy is therefore
\begin{equation}
E=\frac{c^2\gamma}{K}.
\label{eq:energy}
\end{equation}
Insert it in the first expression of \eqref{eq:twolambda}:
\begin{equation}
\lambda=\frac{c(K+\gamma)(K-\gamma)}{K\zeta}=\frac{c\zeta}{K}=\frac ZK .
\label{eq:lambda}
\end{equation}
All four conditions are satisfied, and the functions have no zero at $r>0$. Together with the uniqueness argument, this gives one nodeless bound state for each $\kappa<0$. Since $\kappa=-(l+1)$, the states are $1s_{1/2}$, $2p_{3/2}$, $3d_{5/2}$ and so on, with principal quantum number $n=K$.

\subsection{What the solution says}

The decay constant $Z/K=Z/n$ is the nonrelativistic one. Relativity leaves the exponential of these states untouched and lowers the power of $r$ in front of it from $K$ to $\gamma$. The density is thereby shifted toward the nucleus.

The share of the small component in the norm is $B^2/(A^2+B^2)$. With \eqref{eq:ratio},
\begin{equation}
\frac{B^2}{A^2+B^2}=\frac{(K-\gamma)^2}{\zeta^2+(K-\gamma)^2}
=\frac{(K-\gamma)^2}{2K(K-\gamma)}=\frac{K-\gamma}{2K}.
\end{equation}
The denominator follows from $\zeta^2+(K-\gamma)^2=(K-\gamma)[(K+\gamma)+(K-\gamma)]$. For $1s_{1/2}$ at $Z=80$, $\zeta=0.583788$ and
\begin{equation}
\gamma=\sqrt{1-0.583788^2}=0.811906 ,
\end{equation}
so the share is $0.188094/2=0.094$. The small component then holds about nine per cent of the norm.

\section{The moments and where they diverge}

\subsection{Symbols and results carried over}

The nucleus is a point charge $Z$ with $0<Z<c$, in Hartree atomic units. We write $\zeta=Z/c$, $K=|\kappa|$ and $\gamma=\sqrt{K^2-\zeta^2}$, so that $0<\gamma<K$. For each $\kappa=-K$ there is one bound state without nodes in either radial function:
\begin{equation}
\begin{pmatrix}P\\Q\end{pmatrix}=
\begin{pmatrix}A\\B\end{pmatrix}r^\gamma e^{-Zr/K},\qquad
E=\frac{c^2\gamma}K ,
\label{eq:state}
\end{equation}
with a constant ratio $B/A$. The mean of $r^k$ is the integral of $r^k(P^2+Q^2)$ over $r$.

\subsection{From the density to the Gamma functions}

Both components have the same dependence on $r$, so the density is
\begin{equation}
P^2+Q^2=(A^2+B^2)\,r^{2\gamma}e^{-2Zr/K}.
\label{eq:density}
\end{equation}
The mixture of large and small component enters through the constant $A^2+B^2$, which drops out of a normalized mean:
\begin{equation}
\langle r^k\rangle=
\frac{\int_0^\infty r^{2\gamma+k}e^{-2Zr/K}\,dr}
{\int_0^\infty r^{2\gamma}e^{-2Zr/K}\,dr}.
\label{eq:quotient}
\end{equation}
Substitute $t=2Zr/K$, so that $r=(K/2Z)t$ and $dr=(K/2Z)\,dt$. The numerator becomes
\begin{equation}
\left(\frac K{2Z}\right)^{2\gamma+k+1}\int_0^\infty t^{2\gamma+k}e^{-t}\,dt
=\left(\frac K{2Z}\right)^{2\gamma+k+1}\Gamma(2\gamma+k+1).
\end{equation}
This uses the definition $\Gamma(x)=\int_0^\infty t^{x-1}e^{-t}dt$, which requires $x>0$. The denominator is the same expression with $k=0$. In the quotient the powers of $K/2Z$ leave $(K/2Z)^k$, and \eqref{eq:result} follows for $2\gamma+1+k>0$.

We have found the one nodeless bound state for each $\kappa<0$ and derived from its density the formula \eqref{eq:result} for every $k>-(2\gamma+1)$. It remains to evaluate and check the moments, to show which of them diverge and at which charges, and to see what changes for a nucleus of finite size.
